# Detailed balance fixes the slope of linear hop-barrier rules: test program

```python
"""
Result under test: hop barriers B = E0 + alpha*D, with the same E0, alpha and
prefactor for a hop (energy change D) and its reverse (-D), obey detailed
balance at temperature T only for alpha = 1/2 (unless D = 0). For other alpha
the stationary weights are exp(-2*alpha*E/kT), so T_eff = T/(2*alpha).

Model: 4 adatoms on a periodic 5x5 square lattice, E = -bond * (number of
nearest-neighbour pairs), single-atom nearest-neighbour hops.
Energies in eV, temperatures in K, rates in 1/s.
States are classes of arrangements that differ only by a translation. Each
class has 25 members, since 4 atoms cannot be invariant under a shift of the
5x5 torus, so all classes have equal statistical weight at equal energy.
"""
from bisect import bisect_right
from itertools import combinations
import numpy as np
from scipy.constants import k as k_joule, e as charge, h as planck
from scipy.optimize import brentq

K_B = k_joule / charge
SIDE, ATOMS = 5, 4
E0, BOND, NU, TEMP = 0.45, 0.20, 3.0e12, 500.0
KT = K_B * TEMP


def site(x, y):
    return (x % SIDE) * SIDE + y % SIDE


SITES = [(x, y) for x in range(SIDE) for y in range(SIDE)]
SHIFTS = [[site(x + a, y + b) for x, y in SITES] for a, b in SITES]
NEIGHBOURS = [[site(x + 1, y), site(x - 1, y), site(x, y + 1), site(x, y - 1)]
              for x, y in SITES]
DIAGONALS = [[site(x + 1, y + 1), site(x + 1, y - 1)] for x, y in SITES]


def canonical(atoms):
    return min(tuple(sorted(shift[s] for s in atoms)) for shift in SHIFTS)


# Every class has a member with an atom on site 0.
classes = sorted({canonical((0,) + rest)
                  for rest in combinations(range(1, SIDE**2), ATOMS - 1)})
index = {c: i for i, c in enumerate(classes)}
n_states = len(classes)
bonds = np.array([sum(n in c for s in c for n in NEIGHBOURS[s]) // 2
                  for c in classes])
diagonal_pairs = np.array([sum(n in c for s in c for n in DIAGONALS[s])
                           for c in classes])
isolated = np.array([sum(not any(n in c for n in NEIGHBOURS[s]) for s in c)
                     for c in classes])

# hops[i, j]: number of distinct single-atom hops from class i to class j
hops = np.zeros((n_states, n_states))
for i, c in enumerate(classes):
    for s in c:
        for target in NEIGHBOURS[s]:
            if target not in c:
                moved = [a for a in c if a != s] + [target]
                hops[i, index[canonical(moved)]] += 1
np.fill_diagonal(hops, 0.0)  # pure translations do not change the class
assert n_states * SIDE**2 == 12650
assert np.array_equal(hops, hops.T)
square = int(np.argmax(bonds))
assert np.sum(bonds == 4) == 1


def rate_matrix(barrier_rule, bond=BOND, temp=TEMP):
    energy = -bond * bonds
    change = energy[None, :] - energy[:, None]
    return NU * hops * np.exp(-barrier_rule(change) / (K_B * temp))


def stationary(rates):
    """Stationary distribution by elimination of states, no subtractions."""
    a = rates.copy()
    for m in range(n_states - 1, 0, -1):
        a[:m, m] /= a[m, :m].sum()
        a[:m, :m] += np.outer(a[:m, m], a[m, :m])
    p = np.zeros(n_states)
    p[0] = 1.0
    for m in range(1, n_states):
        p[m] = p[:m] @ a[:m, m]
    return p / p.sum()


def boltzmann(temp, bond=BOND, second=0.0):
    x = (bond * bonds + second * diagonal_pairs) / (K_B * temp)
    w = np.exp(x - x.max())
    return w / w.sum()


def log_deviation(p, q):
    return np.max(np.abs(np.log(p) - np.log(q)))


def flux_imbalance(p, rates):
    flux = p[:, None] * rates
    used = hops > 0
    return np.max(np.abs(flux - flux.T)[used] / (flux + flux.T)[used])


def linear(alpha):
    return lambda d: E0 + alpha * d


def kmc_mean_bonds(rates, seed, blocks=40, steps=10000):
    """Rejection-free kinetic Monte Carlo; time average and standard error."""
    rng = np.random.default_rng(seed)
    targets = [np.flatnonzero(row).tolist() for row in rates]
    cumulative = [np.cumsum(row[row > 0]).tolist() for row in rates]
    bond_list = bonds.tolist()
    state = square
    block_time, block_sum = np.zeros(blocks), np.zeros(blocks)
    for b in range(blocks):
        t_sum = b_sum = 0.0
        for u, w in zip(rng.random(steps).tolist(),
                        rng.exponential(size=steps).tolist()):
            cum = cumulative[state]
            dt = w / cum[-1]
            t_sum += dt
            b_sum += dt * bond_list[state]
            state = targets[state][bisect_right(cum, u * cum[-1])]
        block_time[b], block_sum[b] = t_sum, b_sum
    mean = block_sum.sum() / block_time.sum()
    residual = block_sum - mean * block_time
    error = np.sqrt(np.sum(residual**2) * blocks / (blocks - 1))
    return mean, error / block_time.sum()


print(f"E0 = {E0:.2f} eV, bond = {BOND:.2f} eV, T = {TEMP:.0f} K")
print(f"prefactor = {NU:.1e} 1/s, kT = {KT:.5f} eV")
print(f"translation classes = {n_states}")
print("classes with 0,1,2,3,4 bonds =",
      [int(np.sum(bonds == b)) for b in range(5)])

# Only alpha = 1/2 gives the Boltzmann distribution at T.
target = boltzmann(TEMP)
for alpha in (0.0, 0.25, 0.5, 0.75, 1.0):
    deviation = log_deviation(stationary(rate_matrix(linear(alpha))), target)
    assert (deviation < 1e-9) == (alpha == 0.5)
    print(f"alpha {alpha:.2f}: max |ln(p/p_Boltzmann)| = {deviation:.2g}")

# Effective temperature, reversibility and kinetic Monte Carlo.
isolated_mean = {}
for seed, alpha in enumerate((0.3, 0.5, 0.7), start=11):
    rates = rate_matrix(linear(alpha))
    p = stationary(rates)
    t_eff = TEMP / (2 * alpha)
    assert log_deviation(p, boltzmann(t_eff)) < 1e-9
    assert flux_imbalance(p, rates) < 1e-9
    mean, error = kmc_mean_bonds(rates, seed)
    assert abs(mean - p @ bonds) < 5 * error and error < 0.1
    isolated_mean[alpha] = p @ isolated
    up, down = E0 + alpha * BOND, E0 - alpha * BOND
    k_up, k_down = NU * np.exp(-up / KT), NU * np.exp(-down / KT)
    print(f"alpha = {alpha:.1f}: T_eff = {t_eff:.1f} K")
    print(f"  one-bond barriers: break {up:.2f}, form {down:.2f} eV")
    print(f"  rates: break {k_up:.3e}, form {k_down:.3e} 1/s")
    print(f"  break/form ratio = {k_up / k_down:.3e}")
    print(f"  mean bonds: master eq. {p @ bonds:.4f}")
    print(f"  mean bonds: KMC {mean:.4f} +- {error:.4f}")
    print(f"  P(square) = {p[square]:.4f}, isolated = {p @ isolated:.3e}")
    lowest = E0 - alpha * 3 * BOND
    assert lowest > 0
    print(f"  lowest barrier = {lowest:.2f} eV = {lowest / KT:.2f} kT")
print(f"Boltzmann break/form ratio = {np.exp(-BOND / KT):.3e}")
print("isolated adatoms, alpha 0.3 over 0.5 = "
      f"{isolated_mean[0.3] / isolated_mean[0.5]:.2f}")

# Constant prefactors tuned at one temperature fail at another.
A_TEST, T_OTHER = 0.3, 600.0
rescue_dev = []
for temp in (TEMP, T_OTHER):
    # the last term gives a temperature-independent factor in the rate
    rule = lambda d: E0 + A_TEST * d + (temp / TEMP) * (0.5 - A_TEST) * d
    p = stationary(rate_matrix(rule, temp=temp))
    rescue_dev.append(log_deviation(p, boltzmann(temp)))
    ratio = np.exp(-(1 - 2 * A_TEST) * BOND / (K_B * temp))
    print(f"alpha 0.3 needs prefactor ratio {ratio:.4f} at {temp:.0f} K")
assert rescue_dev[0] < 1e-9 and rescue_dev[1] > 0.1
print(f"ratio tuned at 500 K: max log error at 600 K = {rescue_dev[1]:.3f}")

# Uphill slope alpha with downhill slope 1 - alpha is consistent.
directional = lambda d: E0 + np.where(d > 0, A_TEST, 1 - A_TEST) * d
directional_dev = log_deviation(stationary(rate_matrix(directional)), target)
assert directional_dev < 1e-9
print(f"slopes 0.3 up, 0.7 down: max log error = {directional_dev:.1g}")


# Barrier from the numerical crossing of two equal parabolas.
def parabola_barrier(d):
    stiff = 4 * E0
    left = lambda x: stiff * x**2
    right = lambda x: stiff * (x - 1)**2 + d
    return left(brentq(lambda x: left(x) - right(x), -1, 2, xtol=1e-14))


for d in (-0.6, -0.4, -0.2, 0.2, 0.4, 0.6):
    assert abs(parabola_barrier(d) - (E0 + d / 2 + d**2 / (16 * E0))) < 1e-10
    assert abs(parabola_barrier(d) - parabola_barrier(-d) - d) < 1e-10
D_TWO = 2 * BOND
slope_up = (parabola_barrier(D_TWO) - E0) / D_TWO
slope_down = (E0 - parabola_barrier(-D_TWO)) / D_TWO
print(f"parabolas, |D| = {D_TWO:.1f} eV: secant slopes "
      f"{slope_up:.4f} up, {slope_down:.4f} down")

# Clipped rules with a bond strong enough that |D| exceeds 2*E0.
STRONG = 0.60
strong_target = boltzmann(TEMP, bond=STRONG)
naive = rate_matrix(lambda d: np.maximum(0, E0 + d / 2), bond=STRONG)
p_naive = stationary(naive)
partner = int(np.flatnonzero(hops[square])[0])
assert bonds[square] - bonds[partner] == 2
error_factor = ((p_naive[square] / p_naive[partner])
                / (strong_target[square] / strong_target[partner]))
# both bonds of a corner atom break at once, D = 2*STRONG
assert abs(error_factor / np.exp(-(STRONG - E0) / KT) - 1) < 1e-8
imbalance = flux_imbalance(p_naive, naive)
assert imbalance > 0.01
repaired = rate_matrix(
    lambda d: np.maximum(np.maximum(0, d), E0 + d / 2), bond=STRONG)
repaired_dev = log_deviation(stationary(repaired), strong_target)
assert repaired_dev < 1e-9
print(f"bond {STRONG:.2f} eV, clip at 0: square/neighbour ratio "
      f"x {error_factor:.4f}")
print(f"  largest relative net flux = {imbalance:.3f}")
print(f"  repaired clip: max log error = {repaired_dev:.1g}")

# Sizes of neglected effects, with rough inputs.
SECOND, FLUX, DESORB = 0.02, 0.01, 2.0
p_second = boltzmann(TEMP, second=SECOND)[square]
curvature = parabola_barrier(D_TWO) - (E0 + D_TWO / 2)
wigner = 1 + (planck * NU / (k_joule * TEMP))**2 / 24
exit_rate = rate_matrix(linear(0.5))[square].sum()
arrivals = FLUX * SIDE**2
desorption = NU * np.exp(-DESORB / KT)
assert arrivals < 1e-3 * exit_rate and desorption < 1e-3 * arrivals
print("Neglected effects (alpha = 0.5):")
print(f"  diagonal attraction {SECOND:.2f} eV: P(square) = {p_second:.4f}")
print(f"  prefactor ratio 2 acts as {KT * np.log(2):.4f} eV")
print(f"  curvature at D = {D_TWO:.1f} eV: {curvature:.4f} eV, "
      f"rate x {np.exp(-curvature / KT):.3f}")
print(f"  tunnelling factor (Wigner) = {wigner:.4f}")
print(f"  square breaks at {exit_rate:.2e} 1/s")
print(f"  arrivals at {FLUX:.2f} layer/s: {arrivals:.2f} 1/s on the lattice")
print(f"  desorption at {DESORB:.1f} eV: {desorption:.1e} 1/s per atom")
print("all tests passed")
```

Output:

```
E0 = 0.45 eV, bond = 0.20 eV, T = 500 K
prefactor = 3.0e+12 1/s, kT = 0.04309 eV
translation classes = 506
classes with 0,1,2,3,4 bonds = [154, 218, 115, 18, 1]
alpha 0.00: max |ln(p/p_Boltzmann)| = 13
alpha 0.25: max |ln(p/p_Boltzmann)| = 8
alpha 0.50: max |ln(p/p_Boltzmann)| = 3.6e-15
alpha 0.75: max |ln(p/p_Boltzmann)| = 9.1
alpha 1.00: max |ln(p/p_Boltzmann)| = 18
alpha = 0.3: T_eff = 833.3 K
  one-bond barriers: break 0.51, form 0.39 eV
  rates: break 2.170e+07, form 3.516e+08 1/s
  break/form ratio = 6.172e-02
  mean bonds: master eq. 3.1739
  mean bonds: KMC 3.1729 +- 0.0054
  P(square) = 0.3842, isolated = 1.716e-01
  lowest barrier = 0.27 eV = 6.27 kT
alpha = 0.5: T_eff = 500.0 K
  one-bond barriers: break 0.55, form 0.35 eV
  rates: break 8.578e+06, form 8.898e+08 1/s
  break/form ratio = 9.640e-03
  mean bonds: master eq. 3.8349
  mean bonds: KMC 3.8372 +- 0.0022
  P(square) = 0.8443, isolated = 7.239e-03
  lowest barrier = 0.15 eV = 3.48 kT
alpha = 0.7: T_eff = 357.1 K
  one-bond barriers: break 0.59, form 0.31 eV
  rates: break 3.390e+06, form 2.251e+09 1/s
  break/form ratio = 1.506e-03
  mean bonds: master eq. 3.9731
  mean bonds: KMC 3.9729 +- 0.0005
  P(square) = 0.9734, isolated = 1.956e-04
  lowest barrier = 0.03 eV = 0.70 kT
Boltzmann break/form ratio = 9.640e-03
isolated adatoms, alpha 0.3 over 0.5 = 23.71
alpha 0.3 needs prefactor ratio 0.1562 at 500 K
alpha 0.3 needs prefactor ratio 0.2128 at 600 K
ratio tuned at 500 K: max log error at 600 K = 1.147
slopes 0.3 up, 0.7 down: max log error = 4e-15
parabolas, |D| = 0.4 eV: secant slopes 0.5556 up, 0.4444 down
bond 0.60 eV, clip at 0: square/neighbour ratio x 0.0308
  largest relative net flux = 0.998
  repaired clip: max log error = 7e-15
Neglected effects (alpha = 0.5):
  diagonal attraction 0.02 eV: P(square) = 0.8773
  prefactor ratio 2 acts as 0.0299 eV
  curvature at D = 0.4 eV: 0.0222 eV, rate x 0.597
  tunnelling factor (Wigner) = 1.0035
  square breaks at 6.74e+06 1/s
  arrivals at 0.01 layer/s: 0.25 1/s on the lattice
  desorption at 2.0 eV: 2.1e-08 1/s per atom
all tests passed
```
